# Averaging a Doubly Degenerate Valence Edge over Thermal Displacements: a program that tests the result

```python
"""
Result under test: a doublet E0 +- g*x with Gaussian x (mean 0, rms s) has
  mean(top level)      = E0 + |g|*s*sqrt(2/pi)   (linear in g: an artefact)
  mean(half the trace) = E0                      (no linear shift)
In a cell of N primitive cells the uniform optical displacement has
s_N = s_1/sqrt(N), so the artefact dies as 1/sqrt(N), while a quadratic
term a*u^2 on every primitive cell gives the genuine shift a*s_1^2.
Symbols: g linear coupling (eV/nm), a quadratic coupling (eV/nm^2),
mu reduced mass, phonon = hbar*omega (eV), T temperature (K).
Energies are in eV and lengths in nm unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const

K_B = const.k / const.e
HALF_NORMAL = np.sqrt(2 / np.pi)
SIGMA_X = np.array([[0, 1], [1, 0]], dtype=complex)
SIGMA_Y = np.array([[0, -1j], [1j, 0]])
SIGMA_Z = np.diag([1.0, -1.0]).astype(complex)

phonon = 0.064
mass_u = 14.0
g = 20.0
a = 1000.0
T_use = 300.0
N_cell = 256
split_off = 0.044
lattice = 0.543
hole_mass = 0.5


def variance(T, cells=1):
    """Thermal variance (nm^2) of the uniform optical displacement."""
    mass = cells * mass_u * const.atomic_mass
    zero_point = const.hbar**2 / (2 * mass * phonon * const.e) * 1e18
    if T == 0:
        return zero_point
    return zero_point / np.tanh(phonon / (2 * K_B * T))


def doublet_levels(x, common, split, angle=0.7):
    """Sorted eigenvalues of a doublet written in a rotated basis."""
    direction = np.cos(angle) * SIGMA_Z + np.sin(angle) * SIGMA_X
    x = np.asarray(x, dtype=float)
    matrix = common * np.eye(2) + split * direction
    return np.linalg.eigvalsh(x[:, None, None] * matrix)


# --- Gaussian averages of numerically diagonalized doublets
s_N = np.sqrt(variance(T_use, N_cell))
x = np.linspace(-10, 10, 8001) * s_N
weight = np.exp(-x**2 / (2 * s_N**2))
weight /= weight.sum()
for common, split in [(0.0, g), (0.0, -g), (7.0, g), (7.0, 2 * g)]:
    low, top = doublet_levels(x, common, split).T
    expected = abs(split) * s_N * HALF_NORMAL
    assert abs(weight @ top - expected) < 1e-5 * expected
    assert abs(weight @ low + expected) < 1e-5 * expected
    assert abs(weight @ (low + top) / 2) < 1e-9 * expected

# --- pooled levels are Gaussian; the top level alone is half-normal
low, top = doublet_levels(x, 0.0, g).T
pooled_2 = weight @ (low**2 + top**2) / 2
pooled_4 = weight @ (low**4 + top**4) / 2
top_mean = weight @ top
top_spread = np.sqrt(weight @ top**2 - top_mean**2)
assert abs(np.sqrt(pooled_2) / (g * s_N) - 1) < 1e-6
assert abs(pooled_4 / pooled_2**2 - 3) < 1e-5
assert abs(top_spread / (g * s_N * np.sqrt(1 - 2 / np.pi)) - 1) < 1e-4

# --- a pair of opposite displacements does not cancel the artefact
pair_top = doublet_levels([s_N, -s_N], 0.0, g)[:, 1].mean()
assert abs(pair_top / (g * s_N) - 1) < 1e-10


# --- thermal law from an explicit sum over oscillator eigenstates
def thermal_moments(ratio, states=220):
    """<xi^2>, <|xi|>, <xi^4>; xi = x/sqrt(hbar/(M omega)), ratio = hw/kT."""
    xi = np.linspace(-30, 30, 12001)
    older = np.zeros_like(xi)
    current = np.pi**-0.25 * np.exp(-xi**2 / 2)
    density = np.zeros_like(xi)
    for n in range(states):
        density += np.exp(-ratio * n) * current**2
        newer = (np.sqrt(2 / (n + 1)) * xi * current
                 - np.sqrt(n / (n + 1)) * older)
        older, current = current, newer
    density /= density.sum()
    return density @ xi**2, density @ np.abs(xi), density @ xi**4


for ratio in (0.2, 1.0, phonon / (K_B * T_use)):
    second, absolute, fourth = thermal_moments(ratio)
    law = 0.5 / np.tanh(ratio / 2)
    assert abs(second / law - 1) < 1e-6
    assert abs(absolute / np.sqrt(law) / HALF_NORMAL - 1) < 1e-4
    assert abs(fourth / (3 * law**2) - 1) < 1e-5
assert abs(thermal_moments(0.2)[0] * 0.2 - 1) < 0.01

# --- variance of the uniform displacement in a dispersive periodic chain
# units hbar = mass = 1, uniform-mode frequency 1, temperature 0.6
for cells in (6, 12):
    ring = np.roll(np.eye(cells), 1, axis=0)
    stiffness = np.eye(cells) + 0.3 * (2 * np.eye(cells) - ring - ring.T)
    squares, modes = np.linalg.eigh(stiffness)
    freq = np.sqrt(squares)
    covariance = (modes / (2 * freq * np.tanh(freq / 1.2))) @ modes.T
    single = 0.5 / np.tanh(1 / 1.2)
    assert abs(covariance.sum() / cells**2 / (single / cells) - 1) < 1e-10

# --- random sampling of all primitive cells, linear plus quadratic terms
rng = np.random.default_rng(12)
samples = 20000
s_1 = np.sqrt(variance(T_use))
genuine = a * s_1**2
sampled = {}
for cells in (32, N_cell):
    u = rng.normal(0, s_1, size=(samples, cells))
    levels = doublet_levels(u.mean(axis=1), 0.0, g)
    levels = levels + a * (u**2).mean(axis=1)[:, None]
    tops, means = levels[:, 1], levels.mean(axis=1)
    top_error = tops.std() / np.sqrt(samples)
    mean_error = means.std() / np.sqrt(samples)
    artefact = g * s_1 * HALF_NORMAL / np.sqrt(cells)
    assert abs(tops.mean() - genuine - artefact) < 5 * top_error
    assert abs(means.mean() - genuine) < 5 * mean_error
    sampled[cells] = (tops.mean(), top_error, means.mean(), mean_error)


# --- quantized mode: lowest energy of a hole coupled linearly to it
def hole_lowering(coupling, cells, basis=90):
    x0 = np.sqrt(variance(0, cells))
    lower = np.diag(np.sqrt(np.arange(1, basis)), 1)
    hamiltonian = (phonon * np.diag(np.arange(basis))
                   + coupling * x0 * (lower + lower.T))
    return -np.linalg.eigvalsh(hamiltonian)[0]


for cells in (1, N_cell):
    for coupling in (g / 2, g):
        formula = coupling**2 * variance(0, cells) / phonon
        assert abs(hole_lowering(coupling, cells) / formula - 1) < 1e-7
quantum_shift = hole_lowering(g, N_cell)

# --- three polarizations and a split-off band: six p-like spin states
spin = [SIGMA_X / 2, SIGMA_Y / 2, SIGMA_Z / 2]
orbital = np.zeros((3, 3, 3), dtype=complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    orbital[i, j, k], orbital[i, k, j] = -1j, 1j
spin_orbit = sum(np.kron(orbital[i], spin[i]) for i in range(3))
mixing = []
for j, k in [(1, 2), (2, 0), (0, 1)]:
    block = np.zeros((3, 3))
    block[j, k] = block[k, j] = 1
    mixing.append(np.kron(block, np.eye(2)))
quartet = np.linalg.eigh(spin_orbit)[1][:, 2:]
projected = quartet.conj().T @ mixing[0] @ quartet
per_unit = np.linalg.eigvalsh(projected)[-1]


def six_state_shifts(gap, coupling):
    """Mean top and mean quartet shifts for three Gaussian polarizations."""
    nodes, weights = np.polynomial.hermite_e.hermegauss(24)
    weights = weights / weights.sum()
    grids = np.meshgrid(nodes, nodes, nodes, indexing="ij")
    w = np.einsum("i,j,k->ijk", weights, weights, weights).ravel()
    matrices = np.zeros((w.size, 6, 6), dtype=complex)
    matrices += 2 * gap / 3 * spin_orbit
    for grid, mix in zip(grids, mixing):
        matrices += (coupling * s_N / per_unit
                     * grid.ravel()[:, None, None] * mix)
    energies = np.linalg.eigvalsh(matrices) - gap / 3
    return w @ energies[:, 5], w @ energies[:, 2:].mean(axis=1)


three_top = six_state_shifts(100.0, g)[0]
assert abs(three_top / (2 * g * s_N * HALF_NORMAL) - 1) < 5e-3
push_full = six_state_shifts(1.0, g)[1]
push_half = six_state_shifts(1.0, g / 2)[1]
assert abs(push_full / (3 * (g * s_N)**2 / 1.0) - 1) < 1e-2
assert abs(push_full / push_half - 4) < 0.04
real_top, real_quartet = six_state_shifts(split_off, g)

# --- rough distance to the nearest valence state folded onto the edge
edge_length = lattice * (N_cell / 4) ** (1 / 3)
wave = 2 * np.pi / (edge_length * 1e-9)
folded = (const.hbar * wave)**2 / (2 * hole_mass * const.m_e) / const.e

# --- printed numbers
print(f"phonon energy: {phonon*1e3:.0f} meV")
print(f"reduced mass: {mass_u:.0f} u")
print(f"linear coupling g: {g:.0f} eV/nm")
print(f"quadratic coupling a: {a:.0f} eV/nm^2")
print(f"temperature: {T_use:.0f} K; kT: {K_B*T_use*1e3:.2f} meV")
print(f"primitive cells N: {N_cell}; atoms: {2*N_cell}")
print(f"coth factor at {T_use:.0f} K: {variance(T_use)/variance(0):.4f}")
print(f"rms displacement, one primitive cell: {s_1:.6f} nm")
print(f"rms uniform displacement, N cells: {s_N:.7f} nm")
print(f"factor sqrt(2/pi): {HALF_NORMAL:.5f}")
print(f"g times rms, N cells: {g*s_N*1e3:.3f} meV")
print(f"top artefact by quadrature, N cells: {top_mean*1e3:.3f} meV")
print(f"spread of top level, N cells: {top_spread*1e3:.3f} meV")
print(f"top shift from pair x=+s,-s: {pair_top*1e3:.3f} meV")
print(f"genuine quadratic shift: {genuine*1e3:.3f} meV")
print(f"total top shift, formula: {(genuine+top_mean)*1e3:.3f} meV")
print(f"random samples per cell size: {samples}")
for cells, (t, te, m, me) in sampled.items():
    exact = g * s_1 * HALF_NORMAL / np.sqrt(cells)
    print(f"N={cells}: artefact formula {exact*1e3:.3f} meV")
    print(f"N={cells}: sampled top {t*1e3:.3f} +- {te*1e3:.3f} meV")
    print(f"N={cells}: sampled manifold {m*1e3:.3f} +- {me*1e3:.3f} meV")
for T in (0, 300, 600):
    art = g * np.sqrt(variance(T, N_cell)) * HALF_NORMAL
    print(f"T={T} K: artefact {art*1e3:.3f} meV, "
          f"genuine {a*variance(T)*1e3:.3f} meV")
needed = int(np.ceil((g * s_1 * HALF_NORMAL / 1e-3)**2))
print(f"primitive cells for artefact below 1 meV: {needed}")
print(f"three polarizations, remote split-off: top {three_top*1e3:.2f} meV")
print(f"split-off distance (rough): {split_off*1e3:.0f} meV")
print(f"three polarizations, this split-off: top {real_top*1e3:.2f} meV")
print(f"same, four-state manifold mean: {real_quartet*1e3:.2f} meV")
print(f"quantum-mode rise of edge, N cells: {quantum_shift*1e3:.3f} meV")
print(f"lattice constant (rough): {lattice:.3f} nm")
print(f"cubic cell edge: {edge_length:.3f} nm")
print(f"hole mass for folding estimate (rough): {hole_mass:.1f} m_e")
print(f"nearest folded state, parabolic estimate: {folded:.2f} eV")
print("no test failed")
```

Printed output:

```
phonon energy: 64 meV
reduced mass: 14 u
linear coupling g: 20 eV/nm
quadratic coupling a: 1000 eV/nm^2
temperature: 300 K; kT: 25.85 meV
primitive cells N: 256; atoms: 512
coth factor at 300 K: 1.1837
rms displacement, one primitive cell: 0.005255 nm
rms uniform displacement, N cells: 0.0003284 nm
factor sqrt(2/pi): 0.79788
g times rms, N cells: 6.568 meV
top artefact by quadrature, N cells: 5.241 meV
spread of top level, N cells: 3.959 meV
top shift from pair x=+s,-s: 6.568 meV
genuine quadratic shift: 27.611 meV
total top shift, formula: 32.852 meV
random samples per cell size: 20000
N=32: artefact formula 14.823 meV
N=32: sampled top 42.422 +- 0.100 meV
N=32: sampled manifold 27.587 +- 0.048 meV
N=256: artefact formula 5.241 meV
N=256: sampled top 32.892 +- 0.034 meV
N=256: sampled manifold 27.635 +- 0.017 meV
T=0 K: artefact 4.817 meV, genuine 23.327 meV
T=300 K: artefact 5.241 meV, genuine 27.611 meV
T=600 K: artefact 6.493 meV, genuine 42.384 meV
primitive cells for artefact below 1 meV: 7032
three polarizations, remote split-off: top 10.49 meV
split-off distance (rough): 44 meV
three polarizations, this split-off: top 12.76 meV
same, four-state manifold mean: 2.66 meV
quantum-mode rise of edge, N cells: 0.570 meV
lattice constant (rough): 0.543 nm
cubic cell edge: 2.172 nm
hole mass for folding estimate (rough): 0.5 m_e
nearest folded state, parabolic estimate: 0.64 eV
no test failed
```
